\section*{Premises and conventions}

I follow metal clusters that precipitate in a memory oxide during an anneal. This is a model system. The size $n$ counts the metal atoms in a cluster, and $N_n$ is the mean number of clusters of size $n$ in the film. Clusters gain and lose one atom at a time, with frequencies $k_n^+$ and $k_n^-$, and the supply of dissolved metal is held constant. A flux $J$ towards larger $n$ counts as positive.

With $W(n)$ the work of forming a cluster, I take the reference distribution $N^{\rm eq}_n\propto\exp[-W(n)/k_BT]$. No net flux runs between neighbouring sizes in this distribution, so
\begin{equation}
k_n^+N^{\rm eq}_n=k_{n+1}^-N^{\rm eq}_{n+1}.
\end{equation}
With the ratio $c_n=N_n/N^{\rm eq}_n$ the flux from $n$ to $n+1$ becomes
\begin{equation}
J_n=k_n^+N_n-k_{n+1}^-N_{n+1}=k_n^+N^{\rm eq}_n\,(c_n-c_{n+1}),
\end{equation}
and the balance of each size is $dN_n/dt=J_{n-1}-J_n$.

\section*{The general statement}

I write $K=k^+N^{\rm eq}$ and let $K$ and $c$ be smooth functions of a scaled size $x=hn$. A Taylor expansion of the balance gives
\begin{equation}
\lim_{h\to0}\frac{J_{n-1}-J_n}{h^2}=\frac{d}{dx}\left(K\frac{dc}{dx}\right).
\end{equation}
Back in the variable $n$, the leading order is the Zeldovich--Frenkel equation
\begin{equation}
\frac{\partial N}{\partial t}=\frac{\partial}{\partial n}\left[k^+N^{\rm eq}\frac{\partial}{\partial n}\left(\frac{N}{N^{\rm eq}}\right)\right],
\qquad J=-k^+N^{\rm eq}\frac{\partial}{\partial n}\left(\frac{N}{N^{\rm eq}}\right).
\end{equation}

Now let $W$ have its maximum $W^*$ at $n^*$. I replace it by the parabola with the same curvature $W''$ at the top, extend this parabola to $\pm\infty$, and take $k^+$ constant, equal to $k=k^+(n^*)$. With $y=n-n^*$ and $N^{\rm eq}_*=N^{\rm eq}(n^*)$,
\begin{equation}
N^{\rm eq}=N^{\rm eq}_*\,e^{\pi Z^2y^2},\qquad Z=\sqrt{\frac{|W''|}{2\pi k_BT}}.
\end{equation}
In the steady state $J$ does not depend on $n$. The ratio $c$ goes to 1 far below $n^*$ and to 0 far above it. Integrating $-dc=J\,dn/(k^+N^{\rm eq})$ over all sizes gives
\begin{equation}
1=\frac{J}{kN^{\rm eq}_*}\int_{-\infty}^{\infty}e^{-\pi Z^2y^2}dy=\frac{J}{kN^{\rm eq}_*Z},
\qquad J=Z\,k\,N^{\rm eq}_*.
\end{equation}
Integrating from $y$ to $\infty$ instead gives the profile
\begin{equation}
\frac{N}{N^{\rm eq}}=\frac12\,{\rm erfc}\left(\frac{n-n^*}{\delta}\right),\qquad \delta=\frac{1}{\sqrt{\pi}\,Z}.
\end{equation}
I call $|n-n^*|\le\delta$ the critical region. At its edges the parabola lies $k_BT$ below $W^*$, because $\pi Z^2\delta^2=1$.

For spherical clusters with a driving force $\Delta\mu$ per atom and a surface term, $W=-n\Delta\mu+an^{2/3}$ with constant $a>0$ and $\Delta\mu>0$. Setting $W'=0$ gives $n^*\Delta\mu=2W^*$ and $an^{*2/3}=3W^*$. Hence
\begin{equation}
W(n)=W^*\left[3\left(\frac{n}{n^*}\right)^{2/3}-2\,\frac{n}{n^*}\right],\qquad
W''(n^*)=-\frac{2W^*}{3n^{*2}},
\end{equation}
and the Zeldovich factor becomes
\begin{equation}
Z=\sqrt{\frac{W^*}{3\pi k_BT\,n^{*2}}}.
\end{equation}

\section*{A model with four sizes}

I want a chain that I can solve without the continuum limit. I keep the sizes $n^*-1$, $n^*$, $n^*+1$ and $n^*+2$, and label them $m=-1,0,1,2$. The smallest is held at its reference population, $c_{-1}=1$. Clusters that reach the largest are removed, $N_2=0$. Two populations remain free.

With the parabolic barrier and constant $k$, one number fixes the chain:
\begin{equation}
q=e^{-\pi Z^2},\qquad N^{\rm eq}_{\pm1}=\frac{N^{\rm eq}_*}{q}.
\end{equation}
The no-flux condition gives the loss frequencies $k/q$ for $m=0$ and $kq$ for $m=1$. The balances are
\begin{align}
\frac{dN_0}{dt}&=\frac{k}{q}N^{\rm eq}_*-k\left(1+\frac1q\right)N_0+kq\,N_1,\\
\frac{dN_1}{dt}&=kN_0-k(1+q)N_1.
\end{align}
In the steady state the second line gives $N_0=(1+q)N_1$. Inserting this in the first line leaves $N^{\rm eq}_*/q=(2+1/q)N_1$, so
\begin{equation}
N_1=\frac{N^{\rm eq}_*}{1+2q},\qquad N_0=\frac{1+q}{1+2q}\,N^{\rm eq}_*.
\end{equation}
Nothing returns from $m=2$, so the flux is $J=kN_1$:
\begin{equation}
J=Z_3\,k\,N^{\rm eq}_*,\qquad Z_3=\frac{1}{1+2q}.
\end{equation}
This has the form of the general result, with $Z_3$ in the place of $Z$. The subscript counts the links between neighbouring sizes. The three terms $q,1,q$ in the denominator are the resistances $kN^{\rm eq}_*/K_m$ of the links that start at $m=-1,0,1$. They replace the Gaussian integral by three of its sampled values.

\section*{Numbers}

I take an anneal at $T=870$ K. The other parameters are assumed: $W^*=1.4$ eV, $n^*=3$, $k=10$ s$^{-1}$ and $N^{\rm eq}_*=80$ clusters in the film. Then
\begin{equation}
\frac{W^*}{k_BT}=18.7,\qquad Z=0.469,\qquad \delta=1.20,\qquad q=0.501.
\end{equation}
Since $1<\delta<2$, the links that start inside the critical region are just the three of the model. The four-size chain gives
\begin{equation}
Z_3=0.500,\qquad J=400\ {\rm s^{-1}},
\end{equation}
with steady populations $N_0=60.0$ and $N_1=40.0$. The continuum formula gives $J=375$ s$^{-1}$. The small chain is higher by 6.48 percent.

I can also put the spherical $W(n)$ itself into the two outer links, at $n=2$ and $n=4$, and keep $k$ constant. The factor is then
\begin{equation}
\left[1+e^{(W(2)-W^*)/k_BT}+e^{(W(4)-W^*)/k_BT}\right]^{-1}=0.503.
\end{equation}

\section*{Where the difference comes from}

The same chain with links from $m=-M$ to $m=M$ has resistances in series. The flux is common to all links and the drops of $c$ add up to 1, so
\begin{equation}
J=\frac{kN^{\rm eq}_*}{S_M},\qquad S_M=\sum_{m=-M}^{M}q^{m^2}.
\end{equation}
For $M=1$ this is the four-size model. Each added pair of links adds a positive resistance, so $J$ falls as $M$ grows. With $M=2$ the factor $1/S_2$ is 0.4701, to be set against $Z=0.4692$.

For $M\to\infty$ Poisson's summation formula turns the sum into
\begin{equation}
S_\infty=\frac1Z\left(1+2e^{-\pi/Z^2}+2e^{-4\pi/Z^2}+\dots\right).
\end{equation}
The first correction is 1.27 parts per million here. The difference between $Z_3$ and $Z$ therefore comes from cutting off the outer links. The discreteness of $n$ adds no more than this small correction. In the limit $Z\to0$ the corrections vanish, and the infinite chain gives $J=Zk N^{\rm eq}_*$.

\section*{The profile across the barrier}

From the steady populations,
\begin{equation}
c_0=\frac{1+q}{1+2q}=\frac12+\frac{Z_3}{2},\qquad c_1=\frac{q}{1+2q}=\frac12-\frac{Z_3}{2}.
\end{equation}
The continuum profile has $c=\frac12$ at $n^*$, whereas the chain has $c_0$ above $\frac12$ by half its Zeldovich factor. The offset has a simple origin. The ratio $c_m$ is the share of the resistance in the links that start at $m$ or above. If each link stands for a unit interval centred on its starting size, this share corresponds to the integral from $m-\frac12$ to $\infty$. I therefore compare $c_m$ with the error function at $m-\frac12$ as well.

\begin{center}
\begin{tabular}{cccc}
$m$ & $c_m$, chain & $\frac12{\rm erfc}(m/\delta)$ & $\frac12{\rm erfc}[(m-\frac12)/\delta]$\\
\hline
$-1$ & 1 & 0.880 & 0.961\\
0 & 0.750 & 0.500 & 0.722\\
1 & 0.250 & 0.120 & 0.278\\
2 & 0 & 0.009 & 0.039
\end{tabular}
\end{center}

At the two free sizes the shifted column is closer to the chain than the unshifted one. The shift of $\frac12$ is a fraction $1/(2\delta)=\sqrt{\pi}Z/2$ of the half-width $\delta$, so it disappears on the scale of the critical region as $Z\to0$. In the continuum the ratio falls by ${\rm erf}(1)=0.843$ between the edges of that region.

\section*{Approach to the steady state}

The two balances also give the relaxation. A deviation from the steady state decays as $e^{-\lambda kt}$, where $\lambda$ is an eigenvalue of
\begin{equation}
B=\begin{pmatrix}1+1/q&-q\\-1&1+q\end{pmatrix}.
\end{equation}
Its trace is $2+q+1/q$ and its determinant is $2+1/q$, hence
\begin{equation}
\lambda_\pm=1+\frac12\left(q+\frac1q\right)\pm\frac12\sqrt{\left(\frac1q-q\right)^2+4q}.
\end{equation}
Trace and determinant are positive and the root is real, so both eigenvalues are positive and every deviation dies out. I find $\lambda_-=1.22$ and $\lambda_+=3.28$. The slower mode has the time constant $1/(\lambda_-k)=0.0820$ s. In this mode both deviations have the same sign, since the second row requires $N_0/N_1=1+q-\lambda_-$, which is positive.

For the continuum I insert $N=N^{\rm eq}c$ in the Zeldovich--Frenkel equation and obtain
\begin{equation}
\frac{\partial c}{\partial t}=k\left(\frac{\partial^2c}{\partial y^2}+2\pi Z^2y\,\frac{\partial c}{\partial y}\right).
\end{equation}
A deviation of the shape $e^{-\pi Z^2y^2}$, which also has one sign, keeps its shape and decays at the rate
\begin{equation}
2\pi Z^2k=\frac{2k}{\delta^2}.
\end{equation}
In units of $k$ this rate is 1.38, compared with $\lambda_-=1.22$ for the four-size chain. The curvature of the barrier thus sets the steady flux, the width of the profile and the decay rate of this deviation through the one number $Z$.